# The linearity assumption in the Ziegler–Rauk formula

**Student:** The transition-state formula gets the orbital interaction of H₃N–BH₃ from one Fock matrix. Why should one suffice?

**Lecturer:** Fix the nuclei and use atomic units. Let $P_0$ be the spin-summed density matrix of the antisymmetrized closed-shell fragments in an orthonormal basis, $P$ the relaxed one, and $\Delta P=P-P_0$. Take $f(\lambda)=E[P_0+\lambda\Delta P]$ to be smooth. The Fock matrix is the gradient of $E$, so $f'=\mathrm{Tr}(\Delta P\,F[P_0+\lambda\Delta P])$. Integrating twice by parts on each half of the path gives

$$\Delta E_{\rm orb}=\int_0^1 f'\,d\lambda=\mathrm{Tr}\Big(\Delta P\,F\Big[\frac{P_0+P}{2}\Big]\Big)+\delta,$$

$$\delta=\frac12\int_0^1\min(\lambda,1-\lambda)^2f'''(\lambda)\,d\lambda .$$

Dropping $\delta$ is where the assumption enters: $F$ is linear in $P$. The Hartree–Fock energy is quadratic in $P$, so there $f'''=0$ and the formula is exact.

**Student:** But my density functional isn't quadratic.

**Lecturer:** Then expand $f'''$ about the midpoint. Odd powers of $\lambda-\frac12$ cancel, leaving

$$\delta=\frac{f'''(\frac12)}{24}+\frac{f^{(5)}(\frac12)}{1920}+\dots$$

Take local exchange without correlation, $E_x=-C\int\rho^{4/3}d^3r$ with $C=\frac34(3/\pi)^{1/3}$. The one-electron and Hartree terms have no third derivative. With $\rho_\lambda=\rho_0+\lambda\Delta\rho$, the derivative and the first correction are

$$f'''=\frac{8C}{27}\int\frac{\Delta\rho^3}{\rho_\lambda^{5/3}}\,d^3r,\qquad \delta_3=\frac{C}{81}\int\frac{\Delta\rho^3}{\rho_{1/2}^{5/3}}\,d^3r .$$

Regions that gain density and regions that lose it contribute with opposite signs.

**Student:** Doesn't nonlinearity spoil the split by symmetry?

**Lecturer:** No. If $P_0$ and $P$ are totally symmetric in $C_{3v}$, so is $F$ along the path, and the trace splits into $a_1$, $a_2$ and $e$ blocks.

**Student:** Then how large is the correction?

**Lecturer:** Model the $a_1$ donation, with all parameters assumed. Put normalized Gaussians $\chi_N,\chi_B\propto e^{-\alpha r^2}$, with $\alpha$ = 0.3, on N and B, 3 bohr apart, and call their overlap $S$. The donor pair occupies

$$\psi=\chi_N\cos\theta+\phi\sin\theta,\qquad \phi=\frac{\chi_B-S\chi_N}{\sqrt{1-S^2}},$$

and $\theta=0$ gives $P_0$. The one-electron matrix has $h_{\phi\phi}-h_{NN}$ = 0.6 and $h_{N\phi}$ = −0.1. The N–H and B–H bonds add a frozen background $q(\chi_N^2+\chi_B^2)$, with $q$ = 1, to the density in $E_x$; their electrostatics is included in $h$.

Minimizing the sum of $\mathrm{Tr}(hP)$, the pair's Hartree energy and $E_x$ moves 0.22 electrons into $\phi$ and gives:

| Model quantity | kJ/mol |
|---|---|
| $\Delta E_{\rm orb}$ | -316.57 |
| Midpoint formula | -316.69 |
| Their difference $\delta$ | 0.120 |
| First correction $\delta_3$ | 0.119 |

In this model the midpoint formula overbinds by 0.038%.

**Student:** Must I compute third derivatives to repair it?

**Lecturer:** No. Simpson's weights supply that term:

$$\frac{f'(0)+4f'(\frac12)+f'(1)}{6}=f'(\tfrac12)+\frac{f'''(\frac12)}{24}+\frac{f^{(5)}(\frac12)}{1152}+\dots$$

Subtracting this from $\Delta E_{\rm orb}$ leaves a remainder whose leading term is proportional to $f^{(5)}(\frac12)$, of order $\Delta P^5$. The model's remainder is −0.63 J/mol.

**Student:** You chose that background. Another could make $\delta$ much larger.

**Lecturer:** At fixed $\Delta\rho$, each point's contribution grows in magnitude as the background falls, because of the factor $\rho_\lambda^{-5/3}$. It peaks when the smaller endpoint density vanishes. Then $\rho^{4/3}$ changes in magnitude by $|\Delta\rho|^{4/3}$, while the midpoint estimate is $\frac43\,2^{-1/3}|\Delta\rho|^{4/3}$. Hence

$$|\delta|\le\Big(\frac{2^{5/3}}{3}-1\Big)\,C\int|\Delta\rho|^{4/3}d^3r .$$

For the model's $\Delta\rho$, no non-negative background can push $|\delta|$ above 18.2 kJ/mol.